\section*{Newton iteration for exp(u) = 500 and undamped Poisson solves}

\section*{Question}

I am writing a one-dimensional Poisson solver for a GaN junction between a heavily doped n$^+$ layer ($10^{18}\,\mathrm{cm^{-3}}$) and a lightly doped drift layer ($2\times10^{15}\,\mathrm{cm^{-3}}$), in equilibrium at 300 K. I start from the drift-layer potential everywhere and use plain Newton steps. The potential in the n$^+$ layer shoots up by many volts and then takes hundreds of iterations to come back.

To find the fault I reduced the problem to one unknown: solve $e^u=500$ by Newton iteration from $u=0$. It behaves just as badly. I thought Newton's method converged quadratically. Have I made an algebra mistake, and does this toy equation really explain my Poisson solver?

\section*{Answer}

Your algebra can be right and still give this behaviour. Quadratic convergence is a property of the neighbourhood of the root, and your starting point is outside it.

\subsection*{The scalar iteration}

Write $R=500$ and $f(u)=e^u-R$. Since $f'(u)=e^u$, the Newton step is
\begin{equation}
s=-\frac{f(u)}{f'(u)}=-\frac{e^u-R}{e^u}=-1+Re^{-u}.
\label{step}
\end{equation}
At $u=0$ this is $s=-1+500=499$, so $u_1=499$, whereas the root is $\ln 500=6.2146$. The tangent at $u=0$ has slope 1, and following it up to height 500 ignores the growth of the exponential. If $R-1\ll1$ the same step would be good, because then $\ln R\approx R-1$.

At $u=499$ the term $Re^{-u}$ is negligible and \eqref{step} gives $s\approx-1$. The next iterates are 498 and 497 to all ten printed decimals. Far above the root, $f\approx f'\approx e^u$, so their ratio is 1 whatever the distance still to go.

To follow the whole descent, let $\delta=u-\ln R$ be the error. Then $Re^{-u}=e^{-\delta}$, and
\begin{equation}
\delta'=\delta+s=\delta-1+e^{-\delta}\equiv G(\delta).
\label{error}
\end{equation}
For $\delta>0$ we have $1-\delta<e^{-\delta}<1$. The left inequality gives $\delta'>0$; the right one gives $s<0$, and $e^{-\delta}>0$ gives $s>-1$. In exact arithmetic the iterates therefore descend without crossing the root, by less than one unit each time.

The number of retreats can be bounded. Let $\delta_1=499-6.2146=492.785$, and let $k$ be the number of retreats until the error first falls below 1. Adding the steps gives
\begin{equation}
\delta_1-\delta_{k+1}=\sum_{j=1}^{k}\left(1-e^{-\delta_j}\right)=k-S,
\qquad S=\sum_{j=1}^{k}e^{-\delta_j},
\end{equation}
so $k=\delta_1-\delta_{k+1}+S$. Two estimates are needed.

\begin{itemize}
\item $G'(\delta)=1-e^{-\delta}>0$, so $G$ increases. Since $\delta_k\ge1$, the next error obeys $\delta_{k+1}\ge G(1)=e^{-1}$; by definition it is also below 1.
\item All errors in $S$ are at least 1, so successive ones differ by at least $1-e^{-1}$. Counted back from the last, the terms of $S$ are bounded by a geometric series:
\[
0<S<\frac{e^{-1}}{1-\exp[-(1-e^{-1})]}=0.785.
\]
\end{itemize}

Hence $\delta_1-1<k<\delta_1-0.368+0.785$, or $491.785<k<493.203$. The computed count is 493. Since $\delta_1=R-1-\ln R$, the cost grows linearly with $R$ when $R$ is large, although the distance from the start to the root is only $\ln R$.

Near the root, expanding the exponential in \eqref{error} gives
\begin{equation}
\delta'=\delta-1+\left(1-\delta+\frac{\delta^2}{2}-\frac{\delta^3}{6}+\cdots\right)
=\frac{\delta^2}{2}-\frac{\delta^3}{6}+\cdots .
\end{equation}
This is the quadratic convergence you expected. Iterate 495 is 6.28133, with error 0.0667; half its square is 0.00223, and the next error is 0.00218. With a step tolerance of $10^{-10}$ the iteration stops after 499 updates, the last of which merely confirms convergence.

\subsection*{Why Poisson's equation does the same}

Take a flat Fermi level, Boltzmann electrons, fully ionized donors and no holes. Measure the potential from the neutral drift layer and set $u=\phi/V_T$ with $V_T=kT/q$. The electron density is $n=n_{\rm ref}e^u$, where $n_{\rm ref}$ is the drift doping. Dividing $\varepsilon\phi''=-q(N_D-n)$ by $qn_{\rm ref}$ gives
\begin{equation}
L^2u''=e^u-d(x),\qquad L^2=\frac{\varepsilon V_T}{qn_{\rm ref}},
\label{poisson}
\end{equation}
with $d=1$ in the drift layer and $d=R=500$ in the n$^+$ layer. Where the n$^+$ layer is neutral, $u''=0$ and \eqref{poisson} is your scalar equation.

The Laplacian can weaken the first jump. Linearizing about $u=0$, the first step obeys
\begin{equation}
L^2s''-s=-(d-1).
\end{equation}
Let the n$^+$ layer occupy $0<x<W$ with zero field at $x=0$, and let the drift layer be much longer than $L$. Then
\begin{align}
s&=(R-1)-A\cosh(x/L), & x&<W,\\
s&=Be^{-(x-W)/L}, & x&>W.
\end{align}
Continuity of slope at $W$ gives $B=A\sinh(W/L)$. Continuity of $s$ gives $R-1=A[\cosh(W/L)+\sinh(W/L)]=Ae^{W/L}$. Therefore $A=(R-1)e^{-W/L}$, and the peak is
\begin{equation}
s(0)=(R-1)\left(1-e^{-W/L}\right).
\label{peak}
\end{equation}
The jump thus differs from place to place. It is largest at the field-free end, falls to $B=\tfrac12(R-1)(1-e^{-2W/L})$ at the junction, which is less than half of $R-1$, and decays over the length $L$ into the drift layer.

That length is the Debye length of the \emph{light} side, because the starting guess puts the light-side electron density everywhere. With relative permittivity 9 it is $L=80.2$ nm. For $W=1000$ nm the peak is 499.00, the scalar value. For $W=20$ nm, $W/L=0.249$ and the peak is 110.2. For $W\ll L$ it tends to $(R-1)W/L$. A contact held at fixed potential at $x=0$ would change the boundary condition and hence \eqref{peak}. With $u=\ln R$ fixed there, the thick layer still peaks near 498, but the 20 nm layer peaks at only about 17.

\subsection*{Why the Laplacian does not speed up the return}

The size of the first jump depends on position, but the limit on the later retreats holds at every node. On a uniform mesh of spacing $h$, let $(Au)_i=(L/h)^2\sum_j(u_i-u_j)$, summed over the neighbours of node $i$, with zero field at both ends. Let $E_k$ be the diagonal matrix with entries $e^{u_k}$, and $J_k=A+E_k$. The Newton equation is
\begin{equation}
J_ks_k=-F_k,\qquad F_k=Au_k+e^{u_k}-d .
\label{newton}
\end{equation}

One property of $J_k$ is needed: if $J_kv\ge0$ at every node, then $v\ge0$. At the node where $v$ is smallest, $(Av)_i\le0$, so $e^{u_i}v_i\ge0$ and the smallest value is not negative.

Substitute $u_k=u_{k-1}+s_{k-1}$ into the previous Newton equation:
\begin{equation}
d-Au_k=e^{u_{k-1}}(1+s_{k-1}).
\label{old}
\end{equation}
Now define $w_k=1+s_k$. A constant vector has $A\mathbf 1=0$, so $J_k\mathbf 1=e^{u_k}$. Adding this to \eqref{newton} and using \eqref{old},
\begin{equation}
J_kw_k=d-Au_k=e^{u_{k-1}}w_{k-1}.
\end{equation}
The first step satisfies $J_0s_0=d-1\ge0$, so $s_0\ge0$ and $w_0\ge1$. By induction every $w_k\ge0$, which means $s_k\ge-1$ at every node. Equation \eqref{old} also gives, for $k\ge1$,
\begin{equation}
F_k=e^{u_k}-e^{u_{k-1}}(1+s_{k-1})
=e^{u_{k-1}}\left(e^{s_{k-1}}-1-s_{k-1}\right)\ge0,
\end{equation}
so $s_k\le0$. After the first jump no node rises, and none falls by more than one thermal voltage per iteration.

The bound makes a slow return unavoidable after a large jump. With a 1 nm mesh, 1000 nm of drift layer and a stopping tolerance of $10^{-8}V_T$, the thick n$^+$ layer needs 499 iterations. The 20 nm layer must descend from 110.16 to 6.21, which takes at least 104 retreats; the solve takes 110 iterations in all.

\subsection*{What the overshoot means in volts}

At 300 K, $V_T=25.85$ mV. The first jump at the field-free end of the thick layer is $499\times25.85\,\mathrm{mV}=12.90$ V, while the converged potential step is $6.2146\times25.85\,\mathrm{mV}=0.161$ V. The 12.9 V is not a voltage across the device; it belongs to an unfinished iterate.

The false field is large too. For $W\gg L$, $B=(R-1)/2$, so the first iterate has a junction field $12.90\,\mathrm V/(2\times80.2\,\mathrm{nm})=0.80$ MV/cm. For the true field, multiply \eqref{poisson} by $u'$ and integrate from each neutral end:
\begin{align}
\tfrac12L^2u'^2&=e^u-1-u &&\text{(drift)},\\
\tfrac12L^2u'^2&=e^u-R-R(u-\ln R) &&\text{(n$^+$)}.
\end{align}
Both hold at the junction. Equating them gives $u_J=R\ln R/(R-1)-1=5.23$, and the drift-side expression then gives a field of 0.061 MV/cm. The mesh solution agrees within 1\%. A field-dependent model evaluated on the first iterate would see a field about 13 times too large.

\subsection*{What to change}

Limit the step before the first jump is taken. One choice replaces $s$ by $\operatorname{sign}(s)\ln(1+|s|)$. For a forward scalar step, \eqref{step} gives
\begin{equation}
\ln(1+s)=\ln(Re^{-u})=\ln R-u,
\end{equation}
which lands on the root at once. In the thick-layer Poisson problem, with mesh and tolerance unchanged, this limiter, applied node by node, needs 11 iterations.

Clipping steps to $|s|\le1$ also works from $u=0$: the scalar problem then takes 11 iterations. Switched on at $u=499$, it takes 498, because the retreats already satisfy the limit. The logarithmic limiter would even slow a retreat, turning $-1$ into $-\ln2$.

Alternatively, start from local neutrality, $u=\ln d(x)$. The undamped thick-layer solve then takes 7 iterations.

Do not start from the intrinsic potential without a limiter. With holes included, the neutral equation is $2\sinh u=N_D/n_i$, and the first step from zero is $N_D/(2n_i)$. For the rough GaN parameters here this is about $10^{27}$, while a double-precision exponential overflows above an argument of 709.8. Your present start would also overflow in the scalar problem once $R-1$ exceeded that limit, if the step is computed as $f/f'$ with $e^u$ evaluated; the form $-1+Re^{-u}$ avoids this.

\subsection*{Where the Boltzmann picture ends}

The long unit-step retreat depends on the exponential density law. With Fermi--Dirac statistics and a parabolic band, the density far above the band edge grows as $\eta^{3/2}$, where $\eta$ is the Fermi level above the band edge in units of $kT$. Neglecting the small target density, a Newton step gives
\begin{equation}
\eta'\approx\eta-\frac{\eta^{3/2}}{\frac32\eta^{1/2}}=\frac{\eta}{3}.
\end{equation}
The scalar problem with these statistics still jumps, to $\eta=492$, but then goes to 164, 54.7 and 18.3, and finishes in 13 iterations. I have not applied this to the full Poisson problem.

Your dopings, with an electron mass of $0.2\,m_e$ and permittivity 9, are roughly typical of a vertical GaN power device, with the drift doping on the low side. At the converged solution degeneracy is a small correction: it raises the potential step, expressed as an energy, by about 4 meV. Full ionization is the weaker assumption. For discrete donor levels 20 meV deep (a screened value; the hydrogenic depth for this mass and permittivity is 34 meV), about half would be ionized in the n$^+$ layer, lowering the step by about 18 meV, or 11\% of 161 meV. The iteration changes more than the solution does: the ionized-donor density falls as $u$ rises, which adds about 1.9 to the starting slope of 1, so the first jump drops to about $497/2.9\approx171$ (4.4 V) and about 170 unit retreats follow. The values 499 and 12.9 V hold for full ionization only. At $10^{18}\,\mathrm{cm^{-3}}$ the isolated-donor picture is itself doubtful, so this is a rough size. Holes are negligible, and the true junction field is about 2\% of a rough 3 MV/cm breakdown field. At 450 K, with the doping ratio held fixed, the scalar iteration is unchanged but its first jump becomes 19.4 V. The numerical output below lists selected iterates and the device values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Ratio R = 500; root ln R = 6.214608
First iterate = 499.000000; its error = 492.7854
Scalar iterates: number, u, step that led to u
     1  499.0000000000  +4.990e+02
     2  498.0000000000  -1.000e+00
     3  497.0000000000  -1.000e+00
   491  9.0355671717  -9.776e-01
   492  8.0951159753  -9.405e-01
   493  7.2476286038  -8.475e-01
   494  6.6035588498  -6.441e-01
   495  6.2813264981  -3.222e-01
   496  6.2167850878  -6.454e-02
   497  6.2146104663  -2.175e-03
   498  6.2146080984  -2.368e-06
   499  6.2146080984  -2.804e-12
Scalar iterations, tolerance 1e-10: 499
Retreats until error < 1: 493
Bounds on that count: 491.785 to 493.203
Log-limited scalar iterations: 2
Clipped (|step|<=1) iterations from 0: 11
Clipped iterations from 499: 498
Largest exp argument, double precision: 709.78
Doping n+, drift: 1.0e+18, 2.0e+15 cm^-3
T = 300 K; relative permittivity = 9.0
Electron, hole mass = 0.2, 1.5 m_e
Thermal voltage = 25.852 mV; L = 80.18 nm
First jump = 12.900 V
True potential step = 0.1607 V
Mesh = 1 nm; drift part = 1000 nm
W = 1000 nm: first peak = 499.00, formula 499.00
  final peak = 6.2146; iterations = 499
W = 20 nm: first peak = 110.16, formula 110.16
  final peak = 6.2056; iterations = 110
Thick layer, end-node step 100 = -1.000000
Thick layer, deepest retreat = -1.000000
Log-limited Poisson iterations = 11
Neutral-start Poisson iterations = 7
Neutral start, peak after first step = 6.215
Junction field: 0.0610, formula 0.0612 MV/cm
False field, first iterate = 0.804 MV/cm
Field / rough breakdown field = 0.020
Nc = 2.244e+18 cm^-3; n+/Nc = 0.446
Fermi-Dirac eta: -7.02 492.13 164.06 54.71 18.27 6.12 2.01
Fermi-Dirac scalar iterations = 13
Degeneracy shift = 4.05 meV
Ionized fraction n+, drift: 0.506, 0.9962
Ionization shift, n+ = -17.62 meV
Jump at 450 K = 19.350 V
n_i = 2.81e-10 cm^-3; hole/electron in drift = 2.0e-50
First step from intrinsic start = 1.78e+27 V_T
\end{verbatim}
